# Schottky–Mott alignment across a closing vacuum gap

## Result

A metal of work function $W$ faces an n-type semiconductor of electron affinity $\chi$ across a vacuum gap of width $d$. The two bodies are electrically connected and in equilibrium, and the semiconductor has no surface states. Let $\xi$ be the depth of the Fermi level below the conduction-band edge in the neutral bulk, and let

$$U_0=W-\chi-\xi>0 .$$

**Theorem.** Let $\Delta$ be the drop in electron potential energy across the gap and $U$ the upward band bending in the semiconductor. Under the assumptions below, $\Delta+U=U_0$, and $\Delta$ is uniquely determined for every $d>0$, with

$$0<\Delta<4\pi Q(U_0)\,d,\qquad \Delta=4\pi Q(U_0)\,d+O(d^2)\quad(d\to0),$$

where the semiconductor charge per area is

$$Q(U)=\left\{\frac{\kappa N}{2\pi}\left[U-kT\left(1-e^{-U/kT}\right)\right]\right\}^{1/2}.$$

Here $N$ is the donor density, $\kappa$ the static dielectric constant and $T$ the temperature. As the gap closes, $U\to U_0$, and the barrier from the metal's Fermi level to the conduction edge at the semiconductor surface tends to $W-\chi$.

The gap is a capacitor whose capacitance per area, $1/(4\pi d)$, grows without limit as $d\to0$. The charge on it stays below $Q(U_0)$, so its voltage must vanish.

## Assumptions and conventions

The algebra is in atomic units: the electron has charge $-1$, and $4\pi\varepsilon_0=1$. The metal fills $z<-d$, the gap $-d<z<0$, and the semiconductor $z>0$. The function $u(z)$ is the electron's electrostatic potential energy relative to the neutral bulk, where $u=u'=0$. Thus $u(-d)=U_0$ will turn out to be the metal-side value, and $U=u(0)$.

The assumptions are these:

1. All donors are ionized and form a uniform background. Electrons obey Boltzmann statistics, and holes are negligible.
2. The metal is an ideal conductor: no field enters it.
3. $W$ and $\chi$, including the surface dipoles they contain, do not change as the bodies approach.
4. All charge in the semiconductor lies in its space-charge layer.

The electrical connection matters. Two insulated neutral bodies with these surfaces would have no gap field and no band bending.

The limit $d\to0$ belongs to this continuum model. At atomic distances electron clouds overlap and bonds form, so assumptions 3 and 4 are then extra hypotheses about the contact.

## Three lemmas

**Lemma 1 (energy balance).** $\Delta+U=U_0$, and the barrier is $\phi_B=W-\chi-\Delta$.

*Proof.* Measure energies from the common Fermi level. The vacuum level just outside the metal is at $W$. The conduction edge is at $\xi$ in the bulk and at $\xi+U$ at the semiconductor surface; the vacuum level just outside that surface is higher by $\chi$. The difference between the two vacuum levels is

$$\Delta=W-(\chi+\xi+U)=U_0-U .$$

The barrier is the height of the surface conduction edge above the Fermi level, so

$$\phi_B=\xi+U=\xi+U_0-\Delta=W-\chi-\Delta.\qquad\square$$

**Lemma 2 (gap drop).** If $Q$ is the total semiconductor charge per area, then $\Delta=4\pi Qd$.

*Proof.* The electrostatic potential is $-u$, so Poisson's equation for charge density $\rho$ reads $\kappa u''=4\pi\rho$. Integrate it from the surface to the bulk, where $u'=0$:

$$-\kappa u'(0^+)=4\pi\int_0^\infty\rho\,dz=4\pi Q .$$

With no charge on the surface itself, $\kappa u'$ is continuous there, and $\kappa=1$ in the gap. Hence $u'=-4\pi Q$ just outside the surface. The gap contains no charge, so this slope is constant across it, and

$$\Delta=u(-d)-u(0)=4\pi Qd.\qquad\square$$

For $Q>0$ electrons have moved from the semiconductor to the metal, and an electron's potential energy is higher on the metal side, as the sign of $\Delta$ says.

**Lemma 3 (charge and bending).** For $U\ge0$ the charge is the function $Q(U)$ in the theorem. It increases with $U$ and starts from $Q(0)=0$.

*Proof.* In equilibrium the electron density is $Ne^{-u/kT}$; the prefactor is $N$ because the bulk is neutral. Therefore $\rho=N(1-e^{-u/kT})$ and

$$u''=\frac{4\pi N}{\kappa}\left(1-e^{-u/kT}\right).$$

Multiply by $u'$. Both sides become total derivatives:

$$\frac{d}{dz}\,\frac{u'^2}{2}=\frac{4\pi N}{\kappa}\,\frac{d}{dz}\left(u+kT\,e^{-u/kT}\right).$$

Integrate between the bulk, where the last bracket equals $kT$, and a point $z$:

$$\frac{u'^2}{2}=\frac{4\pi N}{\kappa}\left[u-kT\left(1-e^{-u/kT}\right)\right].$$

At the surface, Lemma 2 gives $Q=-\kappa u'(0^+)/4\pi$. For $U>0$ the energy falls into the bulk, so $u'<0$ and $Q>0$. Squaring,

$$Q^2=\frac{\kappa^2}{16\pi^2}\,\frac{8\pi N}{\kappa}\left[U-kT\left(1-e^{-U/kT}\right)\right],$$

which is the stated formula. The square bracket vanishes at $U=0$ and has derivative $1-e^{-U/kT}>0$ for $U>0$, so $Q$ increases. $\square$

## Proof of the theorem

First, $U$ must be positive. If $U<0$, the surface accumulates electrons, $Q<0$, and Lemma 2 gives $\Delta<0$; the sum $\Delta+U$ could not equal $U_0>0$. If $U=0$, then $Q=\Delta=0$, with the same contradiction. So $U>0$, $\Delta>0$, and $0<\Delta<U_0$.

Combining the lemmas gives one equation for the drop:

$$\Delta=4\pi d\,Q(U_0-\Delta).$$

Consider $f(\Delta)=\Delta-4\pi d\,Q(U_0-\Delta)$. It is negative at $\Delta=0$ and equals $U_0$ at $\Delta=U_0$. Since $Q$ increases with its argument, $f$ increases with $\Delta$. There is one root. At that root $Q(U_0-\Delta)<Q(U_0)$, which is the upper bound.

The bound forces $\Delta\to0$ as $d\to0$. Now expand the charge about $U_0$, where $Q$ is smooth:

$$\Delta=4\pi d\left[Q(U_0)-Q'(U_0)\Delta+O(\Delta^2)\right].$$

Insert the leading result $\Delta=4\pi Q(U_0)d$ in the correction:

$$\Delta=4\pi Q(U_0)d-16\pi^2Q(U_0)Q'(U_0)d^2+O(d^3).$$

Differentiating $Q^2$ gives $2QQ'=(\kappa N/2\pi)(1-e^{-U/kT})$, so the second term is $-4\pi\kappa N(1-e^{-U_0/kT})d^2$. This proves the linear law. Lemma 1 then gives $U\to U_0$ and $\phi_B\to W-\chi$. $\square$

## Closed form for a depleted surface

**Corollary.** Suppose $U\gg kT$, and define

$$V=U_0-kT,\qquad w=\left(\frac{\kappa V}{2\pi N}\right)^{1/2},\qquad x=\frac{\kappa d}{w}.$$

Then, up to terms of relative order $e^{-U/kT}$,

$$\Delta=4\pi Nd\left(\sqrt{w^2+\kappa^2d^2}-\kappa d\right),\qquad \frac{\Delta}{V}=2x\left(\sqrt{1+x^2}-x\right).$$

*Proof.* Without the exponential, $Q^2=\kappa N(U-kT)/2\pi$. Write $Q=N\ell$, where $\ell$ is the equivalent thickness of fully depleted material. Then

$$U-kT=\frac{2\pi N\ell^2}{\kappa},\qquad \Delta=4\pi Nd\,\ell .$$

Their sum is $V$. Multiplication by $\kappa/(2\pi N)$ gives

$$\ell^2+2\kappa d\,\ell=w^2,$$

whose positive root is $\ell=\sqrt{w^2+\kappa^2d^2}-\kappa d$. This gives the first formula. Dividing by $V=2\pi Nw^2/\kappa$ gives $\Delta/V=2\kappa d\,\ell/w^2$, which is the second. $\square$

For small $x$, $\Delta/V=2x-2x^2+O(x^3)$. The linear law therefore overestimates the drop by a fraction of about $x$, and it needs $\kappa d\ll w$. A gap that is thin compared with $w$ is not enough: vacuum of width $d$ counts as semiconductor of width $\kappa d$.

The drop reaches $V/2$ when $(\ell/w)^2=1/2$. Putting $\ell=w/\sqrt2$ in the quadratic gives $\sqrt2\,\kappa d\,w=w^2/2$, hence $d=w/(2\sqrt2\,\kappa)$.

**Remark (energy).** At $kT=0$ the same balance follows from minimizing an energy. Moving charge $N\ell$ to the metal gains $U_0N\ell$. It costs field energy $2\pi d(N\ell)^2$ in the gap and, with $F=4\pi N(\ell-z)/\kappa$ in the depleted layer,

$$\int_0^\ell\frac{\kappa F^2}{8\pi}\,dz=\frac{2\pi N^2\ell^3}{3\kappa}.$$

The derivative of the total with respect to $\ell$ is

$$N\left(-U_0+4\pi Nd\,\ell+\frac{2\pi N\ell^2}{\kappa}\right).$$

Setting it to zero gives $\Delta+U=U_0$. The second derivative, $4\pi N^2(d+\ell/\kappa)$, is positive, so this is a minimum.

## The opposite limit: a wide gap

At large $d$ the bending falls below $kT$ and the closed form fails: it would leave $U=kT$ instead of zero. For $U\ll kT$, expand the exponential in Lemma 3. The bracket becomes $U^2/(2kT)$, so

$$Q=\frac{\kappa U}{4\pi L},\qquad L=\left(\frac{\kappa kT}{4\pi N}\right)^{1/2},$$

where $L$ is the Debye length. Then $\Delta=\kappa dU/L$, and $\Delta+U=U_0$ gives

$$U=\frac{U_0}{1+\kappa d/L}.$$

Almost the whole contact potential now lies in the vacuum, and the bending decays as $1/d$.

## What surface states change

**Proposition.** Let the surface carry $D$ states per area and energy, in equilibrium with the common Fermi level and neutral when the barrier equals $\phi_0$. The drop still vanishes linearly, with

$$\frac{\Delta}{d}\to4\pi\left[Q(U_0)+D(W-\chi-\phi_0)\right],$$

and the barrier responds to the work function as

$$\frac{d\phi_B}{dW}=\frac{1}{1+4\pi d\,[Q'(U)+D]}.$$

*Proof.* If $\phi_B>\phi_0$, the Fermi level lies below the neutrality level, some states have lost electrons, and their charge is $+D(\phi_B-\phi_0)$. This charge adds to $Q$ in the gap field. Since $\phi_B=\xi+U$,

$$U+4\pi d\left[Q(U)+D(\xi+U-\phi_0)\right]=U_0 .$$

The left side increases with $U$ and tends to $U$ as $d\to0$, so $U\to U_0$. Substituting this limit in the bracket gives the slope. Differentiating the equation with respect to $W$, with $dU_0/dW=1$ and $d\phi_B/dW=dU/dW$, gives the response. $\square$

In this model, where the states lie exactly in the surface plane, their absence is thus not what makes the drop vanish at $d=0$. States that extend into the semiconductor, as at a real contact, can leave a potential drop even there. Surface states matter at small but finite $d$: at atomic distances $4\pi dD$ may be of order one, and their charge can then hold a sizeable drop in the gap.

## Worked example

Take rough values in the regime of moderately doped n-type silicon under a metal of moderately high work function: $W=4.80$ eV, $\chi=4.00$ eV, $\kappa=12$, $N=10^{16}$ cm$^{-3}$ and $T=300$ K, with effective conduction-band density $N_c=3\times10^{19}$ cm$^{-3}$. Then

$$\xi=kT\ln\frac{N_c}{N}=0.02585\times\ln 3000=0.207\ \text{eV},$$

$$U_0=4.80-4.00-0.207=0.593\ \text{eV},\qquad V=0.567\ \text{eV}.$$

In SI units $4\pi N$ becomes $e^2N/\varepsilon_0$, so $w=[2\kappa\varepsilon_0V/(e^2N)]^{1/2}=274.3$ nm, with $V$ as an energy. The slope of the drop is

$$4\pi Q(U_0)=4\pi Nw=\frac{2\kappa V}{w}=\frac{2\times12\times0.567}{274.3}=0.0496\ \text{eV/nm}.$$

This is a gap field of 0.496 MV/cm. The field just inside the semiconductor is smaller by $\kappa$, 0.041 MV/cm.

The table gives the drop from a numerical solution of the nonlinear Poisson equation through gap and semiconductor (finite volumes, Newton iteration), beside the linear law.

| $d$ (nm) | $\Delta$ (eV) | linear (eV) | $U$ (eV) | $\phi_B$ (eV) |
|---|---|---|---|---|
| 30 | 0.503 | 1.489 | 0.090 | 0.297 |
| 10 | 0.325 | 0.496 | 0.268 | 0.475 |
| 3 | 0.131 | 0.149 | 0.462 | 0.669 |
| 1 | 0.0475 | 0.0496 | 0.546 | 0.752 |
| 0.3 | 0.0147 | 0.0149 | 0.578 | 0.785 |
| 0.1 | 0.0049 | 0.0050 | 0.588 | 0.795 |

At 0.3 nm, $x=12\times0.3/274=0.013$, which accounts for the 1.3% by which the linear law is high. Half of $V$ drops in the gap at $274/(2\sqrt2\times12)=8.1$ nm, far below $w$ because of the factor $\kappa$. At 1000 nm, with $L=41.4$ nm, the wide-gap formula gives $U=0.593/(1+290)=0.0020$ eV; the numerical value is 0.0021 eV.

Doping changes the meaning of a thin gap. With $N=10^{18}$ cm$^{-3}$ and the other inputs fixed, $U_0=0.712$ eV and the drop at 0.3 nm is 0.145 eV, a fifth of $U_0$. Complete donor ionization is a less safe assumption at this doping: with a donor level 0.05 eV deep and spin factor two, about a quarter of the bulk donors are neutral, though the drop changes by only 0.001 eV. Returning to $10^{16}$ cm$^{-3}$ and heating to 400 K, with $N_c\propto T^{3/2}$ and $W$, $\chi$ and $\kappa$ fixed, lowers $U_0$ to 0.509 eV and the 0.3 nm drop to 0.0134 eV. Holes are less negligible at this temperature: with the band gap of 1.10 eV used below, their density at the surface is about a third of $N$, and including them raises the drop to 0.0136 eV. The ideal barrier $W-\chi$ stays at 0.80 eV.

## Size of the neglected effects

**Image force.** At contact, an electron at depth $z$ has energy $U_0-Fz-1/(4\kappa z)$ near the metal, with $F=4\pi Q(U_0)/\kappa$. The maximum lies where $F=1/(4\kappa z^2)$, at $z=1/(2\sqrt{\kappa F})$. The two subtracted terms are then equal, and the barrier is lowered by $\sqrt{F/\kappa}$. Here this is 0.022 eV, with the maximum 2.7 nm deep: more than the electrostatic drop of a 0.3 nm gap.

**Field in the metal.** If the gap field decays exponentially inside the metal over a rough screening length of 0.05 nm, the additional drop is field times length, $0.0496\times0.05=0.0025$ eV. It remains at $d=0$, so the vanishing residue in the theorem depends on assumption 2.

**Tunnelling.** For the parabola $u=(2\pi N/\kappa)(w-z)^2$ and effective mass $m$, the semiclassical exponent at the bulk band edge is

$$2\int_0^w\sqrt{2mu}\,dz=w^2\sqrt{\frac{4\pi mN}{\kappa}}=\frac{V}{E_{00}},\qquad E_{00}=\sqrt{\frac{\pi N}{m\kappa}} .$$

With a rough $m=0.3$, $E_{00}=0.001$ eV, far below $kT=0.026$ eV. For the parabola, tunnelling at the band edge is of order $e^{-V/E_{00}}$, negligible beside the thermal factor $e^{-V/kT}$. The thermal tail of the true profile lengthens the path and makes tunnelling there weaker still. Tunnelling matters more just below the top of the barrier, where it is thin. A semiclassical estimate on the image-lowered profile adds 10–20% to the flux over the barrier in this example. At $N=10^{18}$ cm$^{-3}$, where $E_{00}/kT\approx0.4$, tunnelling carries about three times the over-barrier flux.

**Carriers and donors.** For a band gap of 1.10 eV and a valence-band density of $2\times10^{19}$ cm$^{-3}$, the hole density at the contact surface is 1.8% of $N$; including holes in the first integral changes the slope by 0.04%. A donor level 0.05 eV deep, with spin factor two, leaves 0.5% of bulk donors neutral. The ratio $N/N_c=3\times10^{-4}$ supports Boltzmann statistics. The mean donor spacing $N^{-1/3}$ is 46 nm, so $w$ spans about six spacings; lateral potential fluctuations are outside this one-dimensional model.

**Real silicon contacts.** The ideal barrier is not a safe prediction for real silicon contacts. Interface states and bonding dipoles break assumptions 3 and 4, and a silicide formed by reaction replaces the original surface altogether. Take a rough $D=10^{13}$ cm$^{-2}$ eV$^{-1}$ with $\phi_0=0.70$ eV. At 0.3 nm the drop rises from 0.015 to 0.044 eV, and $d\phi_B/dW$ falls from 0.99 to 0.64. The initial slope is 0.231 eV/nm instead of 0.050 eV/nm. This $D$ is modest: measured responses for metals on n-type silicon are about 0.3 or less, and in this model a response of 0.27 at 0.3 nm needs $D\approx5\times10^{13}$ cm$^{-2}$ eV$^{-1}$. Changes of surface dipole can shift the barrier by tenths of an electronvolt, as a rough size, and electrostatics alone does not determine them. The Schottky–Mott value is therefore at best a first estimate. It requires few interface states, including those that reach into the semiconductor, a gap with $4\pi dD\ll1$ and $\kappa d\ll w$, and surface dipoles that are known or unchanged. It also requires $W-\chi$ to lie well below the band gap, so that holes stay negligible. Otherwise the surface inverts and the hole charge holds a much larger drop: with the other inputs of the example and $d=0.3$ nm, holes raise the drop from 0.018 to 0.053 eV at $W=5.1$ eV and from 0.023 to about 0.46 eV at $W=5.65$ eV. Image-force lowering must still be subtracted: it is 0.022 eV in this example, but about 0.07 eV at $N=10^{18}$ cm$^{-3}$, where tunnelling near the barrier top lowers the apparent barrier by a further 0.015–0.05 eV, depending on the tunnelling mass.

Numbers in the example were calculated in double precision.
